Linear Dresselhaus Spin Splitting in a (001) Quantum Well

An electron in a semiconductor quantum well can have two different energies for the same in-plane wave vector, one for each spin state, although no magnetic field is applied. In a zinc-blende crystal part of this splitting comes from the bulk material itself. The bulk spin term is cubic in the wave vector and therefore very small near the band edge. Confinement changes this: an electron held in a thin layer has a large mean square wave number across the layer even when it is at rest in the plane. How large is the resulting splitting, and how does it depend on the well width?

**The bulk spin term**

Let x, y, z lie along the cubic axes and let σ be the Pauli matrices. A spin term in a simple conduction band has the form B(k)·σ, where B is an energy. Time reversal changes the sign of both k and σ, so B must be odd in k. Its lowest possible orders are one and three.

The tetrahedral symmetry of the crystal restricts B further. Spin is an axial vector: it turns like k under a rotation, but acquires an additional minus sign under a reflection. Consider B_x.

A half-turn about x reverses ky and kz and leaves σx unchanged, so B_x must be even under it. A half-turn about y reverses kx and kz and also σx, so B_x must be odd under it. To third order the permitted monomials are

kx, kx³, kx ky², kx kz². (1)

The reflection that exchanges y and z leaves kx unchanged but reverses σx. Hence B_x must change sign when ky and kz are exchanged. This excludes kx and kx³ and leaves one combination, kx(ky² − kz²). The threefold rotation x → y → z → x supplies the other components with the same coefficient:

H_D = γ[σx kx(ky² − kz²) + σy ky(kz² − kx²) + σz kz(kx² − ky²)]. (2)

This is the bulk Dresselhaus term. It has no linear part. The sign of γ depends on the choice of axes, since a quarter-turn of the axes about z reverses it; the size of the splitting does not. Below, γ is taken as positive.

**Averaging over the well**

Let the well be grown along z = [001]. From here on k = (kx, ky) denotes the in-plane wave vector, k its length and φ its angle from [100]. Translation symmetry in the plane is intact, so kx and ky remain numbers, while kz becomes the operator −i d/dz. For a constant isotropic mass m and a constant γ,

H = ħ²(k² + kz²)/(2m) + V(z) + H_D. (3)

Without H_D the lowest subband is doubly degenerate in spin, with a real envelope ψ(z). First-order degenerate perturbation theory requires the matrix of H_D between these two spin states. Since ψ is the same for both, this amounts to replacing kz and kz² by their averages.

The first average vanishes for any real bound envelope:

⟨kz⟩ = −i ∫ψψ′ dz = −(i/2)[ψ²] = 0, (4)

where the bracket is the difference between the end points, at which ψ is zero. For the second, integration by parts gives

⟨kz²⟩ = −∫ψψ″ dz = −[ψψ′] + ∫(ψ′)² dz = ∫(ψ′)² dz ≡ κ. (5)

For hard walls at z = 0 and z = L, the ground state is ψ = √(2/L) sin(πz/L), and

κ = (2/L)(π/L)² ∫₀ᴸ cos²(πz/L) dz = (2/L)(π/L)²(L/2) = π²/L². (6)

Inside the well, the sine is a sum of two waves with wave numbers +π/L and −π/L and equal weights. Their opposite signs cancel in the average of kz, while both have the same square, π²/L².

Inserting (4) and (5) in (2) removes the σz term and leaves

H_avg = β(σy ky − σx kx) + γ(σx kx ky² − σy ky kx²), β = γκ. (7)

With (6), β = γπ²/L² for hard walls. Equivalently, since the confinement energy is then E₁ = ħ²κ/(2m), one has β = 2mγE₁/ħ².

**The splitting and its angular dependence**

Equation (7) is B·σ with

B_x = −γkx(κ − ky²), B_y = γky(κ − kx²). (8)

Because (B·σ)² = |B|², the energies are ±|B| about the spin-independent energy, and the splitting is Δ = 2|B|. Squaring (8),

|B|²/γ² = kx²(κ² − 2κky² + ky⁴) + ky²(κ² − 2κkx² + kx⁴)
= κ²k² − 4κkx²ky² + kx²ky²k². (9)

Now kx²ky² = k⁴ sin²(2φ)/4, so

Δ = 2γk √[κ² − (κ − k²/4)k² sin²(2φ)]. (10)

For k² ≪ κ this becomes Δ = 2βk in every in-plane direction: linear in k, with a coefficient proportional to L⁻² when the walls are hard. Two directions show the correction:

Δ[100] = 2γκk, Δ[110] = 2γk|κ − k²/2|. (11)

The second result follows because at φ = 45° the radicand is κ² − κk² + k⁴/4 = (κ − k²/2)².

The cubic remainder can also be sorted by angular harmonics. With cosφ sin²φ = (cosφ − cos3φ)/4 and sinφ cos²φ = (sinφ + sin3φ)/4, equation (8) becomes

B_x = −γk(κ − k²/4)cosφ − (γk³/4)cos3φ,
B_y = γk(κ − k²/4)sinφ − (γk³/4)sin3φ. (12)

Thus the cubic terms both reduce the first-harmonic coefficient, from β to β − γk²/4, and add a third harmonic.

The direction of B also has a clear pattern. In the linear regime B is proportional to (−kx, ky). It is antiparallel to k along [100], parallel to k along [010], and perpendicular to k along [110]. Since B(−k) = −B(k), opposite wave vectors have opposite spin in the same branch, as time reversal requires, and the equilibrium state has no net spin from this term.

**What averaging leaves out**

Averaging discards the coupling of the ground subband to higher ones. For hard walls this can be calculated. The subband functions ψₙ = √(2/L) sin(nπz/L) obey kz²ψₙ = n²κψₙ, so the kz² terms in (2) do not mix them. The one mixing term is γσz kz(kx² − ky²). It vanishes along [110], where (11) is therefore exact for the Hamiltonian (3) with hard walls, as long as the ground doublet remains lowest.

Along [100], kx = k and ky = 0. The needed matrix element is

⟨n|kz|1⟩ = −i(2π/L²) ∫₀ᴸ sin(nπz/L)cos(πz/L) dz. (13)

The integrand is half the sum of sin[(n+1)πz/L] and sin[(n−1)πz/L]. For odd n both integrate to zero. For even n they integrate to 2L/[π(n+1)] and 2L/[π(n−1)], so that

|⟨n|kz|1⟩| = 4n/[L(n² − 1)], Vₙ = γk²·4n/[L(n² − 1)], (14)

where Vₙ is the coupling energy. Label the states by s = ±1, the eigenvalue of σx, and write b = γκk. Apart from the common in-plane energy, subband n has energy n²E₁ − s n²b. The matrix σz reverses s. With Dₙ = (n² − 1)E₁, the second-order shift of the ground state with spin s is

δE_s = −Σ Vₙ²/[Dₙ + s b(1 + n²)]
≈ −Σ Vₙ²/Dₙ + s b Σ Vₙ²(1 + n²)/Dₙ². (15)

The sums run over even n, and b(1 + n²) ≪ Dₙ has been used. The first sum shifts both spins equally. The second changes the splitting E₋ − E₊ = 2b by the relative amount

δΔ/Δ = −Σ Vₙ²(1 + n²)/Dₙ². (16)

Mixing therefore affects the splitting only beyond the leading shift, and its smallness rests on Vₙ ≪ Dₙ.

**Barriers of finite height**

Real barriers let the envelope leak out, and κ is sensitive to this. Place the well at |z| < L/2, with barriers of height V₀ and the same mass throughout. The ground state is

ψ = A cos(qz) inside, ψ = A cos(qL/2) exp[−λ(|z| − L/2)] outside, (17)

with q² + λ² = 2mV₀/ħ². Continuity of ψ′ at the edge gives λ = q tan(qL/2). Normalization requires

A²[L/2 + sin(qL)/(2q) + cos²(qL/2)/λ] = 1. (18)

The matching condition gives sin(qL) = 2(λ/q)cos²(qL/2) and cos²(qL/2) = q²/(q² + λ²). The last two terms in the bracket thus add to

cos²(qL/2)(λ/q² + 1/λ) = cos²(qL/2)(λ² + q²)/(q²λ) = 1/λ, (19)

and A² = 2/(L + 2/λ). For κ, equation (5) gives an inside part A²q²[L/2 − sin(qL)/(2q)] and an outside part A²λcos²(qL/2) = A²q sin(qL)/2. The sine terms cancel in the sum:

κ = A²q²L/2 = q²L/(L + 2/λ). (20)

The fraction contributed by the barriers is the outside part divided by the total, sin(qL)/(qL). This fraction matters if the barrier material has a different γ. Hermiticity alone does not fix the order of γ(z) and kz. With the common choice kz γ(z) kz, β = ∫γ(z)(ψ′)² dz.

For high barriers, qL/2 = π/2 − arctan(q/λ) ≈ π/2 − q/λ, hence q ≈ π/(L + 2/λ) and

κ ≈ π²L/(L + 2/λ)³ ≈ (π²/L²)[1 − 6/(λL)]. (21)

The factor 6 makes the approach to the hard-wall law slow: a penetration depth 1/λ of one per cent of the well width already costs about six per cent of β.

The opposite limit is also instructive. For L → 0, q tends to k₀ = √(2mV₀)/ħ and λ ≈ k₀²L/2, so (20) gives κ ≈ k₀⁴L²/4. The coefficient goes to zero, because the electron spreads into the barriers. Between the two limits κ has a maximum, whereas the hard-wall formula diverges.

**A 10 nm CdTe well**

Consider CdTe between CdMgTe barriers at low temperature. Rough typical parameters are m = 0.10 electron masses, γ = 0.04 eV nm³ and V₀ = 0.35 eV. The electron density is n = 2×10¹¹ cm⁻² = 0.002 nm⁻². With two spin states, n = k_F²/(2π), so

k_F = √(2π × 0.002) nm⁻¹ = 0.112 nm⁻¹. (22)

For hard walls κ = (π/10)² nm⁻² = 0.0987 nm⁻², and

β = 0.04 × 0.0987 eV nm = 3.95 meV nm = 0.0395 eV Å. (23)

The splitting at k_F along [100] is 2 × 3.95 × 0.112 meV = 0.885 meV. Since k_F²/κ = 0.127, equation (11) reduces it along [110] by the factor 1 − 0.127/2, to 0.829 meV.

These results were tested by diagonalizing (3) with 24 hard-wall subbands and both spins. At k_F, in seven directions between 0° and 135°, the splitting agreed with (10) to within one part in 10⁴. Along [100] the relative mixing correction was −7.25×10⁻⁶, as (16) gives. At k = 0.001 nm⁻¹ and φ = 30°, with widths from 6 to 20 nm, the fitted width exponent was −2.0000. For these parameters, averaging is a very good approximation to the hard-wall problem.

The hard walls themselves are a poor approximation. With the 0.35 eV barrier, λ = 0.923 nm⁻¹, the confinement energy falls from 37.6 to 25.6 meV, and κ falls to 0.0553 nm⁻². An independent finite-difference solution gives the same κ. The coefficient becomes

β = 0.04 × 0.0553 eV nm = 2.21 meV nm = 0.0221 eV Å, (24)

which is 56% of the hard-wall value. The first form of (21) accounts for this: with 2/(λL) = 0.217, it gives the ratio 1.217⁻³ = 0.555. The expanded form would give 0.35, so the expansion in 1/(λL) is not usable here.

The width dependence is weaker too. At 10 nm, with barrier height fixed, the local exponent d ln β/d ln L is −1.45, not −2. The greatest κ, 0.202 nm⁻², occurs at a width of 2.2 nm, where the hard-wall formula would give about ten times as much. Narrowing the well below this width would lower β in this model.

The finite-barrier splitting at k_F is 0.496 meV along [100] and 0.439 meV along [110]. The anisotropy has grown because κ is smaller while k_F is unchanged.

**Asymmetry, disorder and temperature**

If the electrons come from doping on one side, an electric field crosses the well. A field F along z permits the additional scalar σ·(k × F), which gives the Rashba term

H_R = α(σx ky − σy kx), α = rF. (25)

Adding it to the linear part of (7) gives B = (−βkx + αky, βky − αkx), and therefore

|B|² = (α² + β²)k² − 4αβkxky = k²[α² + β² − 2αβ sin(2φ)]. (26)

For positive α and β the linear splitting is 2k|β − α| along [110] and 2k(β + α) along [1−10]. Reversing the field exchanges these directions.

By Gauss's law the field drops from en/(ε₀ε_r) to zero across the electron layer. With ε_r = 10, half the initial value is 18.1 kV/cm. A rough r = 0.07 e nm² then gives α = 0.127 meV nm, or 5.7% of the finite-barrier β. The linear splitting at k_F, without the cubic terms, lies between 0.467 and 0.524 meV. The cubic terms are not negligible here: they lower the splitting along both [110] and [1−10] by about 0.06 meV, twice the Rashba shift of about 0.03 meV, so the largest splitting at this k_F lies near the cubic axes. Taken as uniform, the same field tilts the well but raises κ by only 0.6%. A field that falls to zero across the electron layer, computed from the electrons' own charge alone, lowers κ by a similarly small amount. Electron–electron exchange acts on κ with comparable size and the opposite sign, so only the smallness of the change is secure.

Disorder limits whether the splitting can be resolved. A mobility μ of 10⁵ cm²/Vs, which describes a high-quality well, corresponds to a transport time τ = mμ/e and a width ħ/τ = 0.116 meV, below the splitting obtained with γ = 0.04 eV nm³, though about equal to it if γ is four times smaller. At 10⁴ cm²/Vs the width would be ten times larger and would exceed it. The lifetime of a single momentum state can be shorter than the transport time, so this estimate can be optimistic.

At 4 K the thermal energy is 0.345 meV. This is small beside the Fermi energy of 4.79 meV, so the gas is degenerate, but it is comparable with the spin splitting, so the Fermi edges of the two branches overlap thermally.

At 300 K the thermal energy is 25.9 meV and the gas is nearly nondegenerate. Its mean in-plane kinetic energy is within about 5% of k_BT, so the mean k² is approximately 2mk_BT/ħ². This is 1.23 times the finite-barrier κ. For an electron with that k², (11) reduces the splitting along [110] to |1 − 0.61| = 0.39 of the linear value. Along [100] the splitting in (11) stays linear, but away from the [100] and [010] directions the linear law is no longer reliable at such wave numbers, even though β itself has been kept fixed. Scattering by phonons also broadens the states at this temperature. For a mobility of 10³ cm²/Vs, a typical order of magnitude for CdTe at 300 K, ħ/τ is about 12 meV. At the k² above this is roughly ten times the splitting along [100], and a larger multiple away from the cubic axes, so the two spin branches are not resolved as separate levels.

For a given γ, the hard-wall assumption causes the largest error in β sized here, an overstatement by a factor of about 1.8. The coefficient γ itself is more uncertain still, and β changes in direct proportion to it. The value 0.04 eV nm³ is close to what perturbative k·p formulas give for CdTe, whereas first-principles band calculations give values near 0.01 eV nm³. With γ = 0.01 eV nm³, β and every Dresselhaus splitting above would be four times smaller, about 0.12 meV at k_F for the finite barrier, and with r unchanged α would be nearly a quarter of β, so that the Rashba shift would exceed the cubic one. The barriers supply 20% of κ, so with the ordering kz γ(z) kz a barrier material with γ = 0 would lower β by a further 20% if the envelope stayed the same. The symmetrized product (γkz² + kz²γ)/2 would instead raise β by 20%, so even the sign of this correction depends on how the interface is modelled. The confinement energy is 1.6% of the 1.6 eV gap, which suggests energy-dependent changes of m and γ at the level of a few per cent. Strain, spin terms specific to the interfaces, a different barrier mass and electron–electron exchange are not included. The value 2.21 meV nm is therefore an estimate for this model, not a prediction to three figures for a particular sample. The inputs and the main computed values are in the numerical output below.

Table of computed values

```
INPUTS (rough CdTe values)
effective mass / electron mass       0.10
gamma                                0.040 eV nm^3
well width                           10.0 nm
barrier height                       0.35 eV
electron density                     2.0e+11 cm^-2
band gap                             1.6 eV
relative permittivity                10
Rashba coefficient                   0.07 e nm^2
mobility                             1.0e+05 cm^2/(V s)
SYMMETRY
linear, cubic invariants             0, 1
HARD WALLS
<kz^2>                               0.09870 nm^-2
beta                                 3.948 meV nm
beta, converted                      0.0395 eV angstrom
Fermi wave number                    0.1121 nm^-1
splitting at kF, [100]               0.885 meV
splitting at kF, [110]               0.829 meV
kF^2 / <kz^2>                        0.127
fitted width exponent                -2.0000
ground energy E1                     37.60 meV
subband spacing E2-E1                112.8 meV
relative subband-mixing change       -7.25e-06 (diagonalized)
relative subband-mixing change       -7.25e-06 (formula)
FINITE BARRIERS
ground energy E1                     25.63 meV
decay constant in barrier            0.9227 nm^-1
<kz^2>, closed form                  0.05528 nm^-2
<kz^2>, finite differences           0.05528 nm^-2
beta                                 2.211 meV nm
beta, converted                      0.0221 eV angstrom
beta finite / beta hard              0.560
barrier share of <kz^2>              0.201
local width exponent                 -1.454
width of greatest <kz^2>             2.20 nm
greatest <kz^2>                      0.2024 nm^-2
splitting at kF, [100]               0.496 meV
splitting at kF, [110]               0.439 meV
OTHER NEGLECTED EFFECTS
mean field, one-sided doping         18.1 kV/cm
relative change of <kz^2> by tilt    0.0058
Rashba alpha                         0.127 meV nm
alpha / beta finite                  0.057
linear splitting with alpha, [110]   0.467 meV
linear splitting with alpha, [1-10]  0.524 meV
E1 finite / gap                      0.0160
lifetime broadening hbar/tau         0.116 meV
Fermi energy                         4.79 meV
thermal energy at 4 K                0.345 meV
thermal energy at 300 K              25.85 meV
thermal k^2 / finite <kz^2>, 300 K   1.23
```
